# Two-sided bounds on thermal conductance

**Conventions.** A connected body $\Omega$ has two isothermal faces, $S_1$ at $T=\Delta T>0$ and $S_0$ at $T=0$. The rest of its surface is adiabatic. Conduction is steady and source-free. The conductivity $k_{ij}(\mathbf x)$ is symmetric, piecewise smooth, independent of $T$, and has eigenvalues between two positive constants. Internal interfaces have no contact resistance, so $T$ and the normal flux are continuous there. Repeated indices are summed, and

$$q_i=-k_{ij}\partial_jT,\qquad \partial_iq_i=0,\qquad r=k^{-1},\qquad G=P/\Delta T ,$$

where $P$ is the heat current entering through $S_1$ and leaving through $S_0$. The normal $\mathbf n$ points out of the body. Two functionals are used:

$$D[T]=\int_\Omega k_{ij}\,\partial_iT\,\partial_jT\,dV,\qquad R[\mathbf q]=\int_\Omega r_{ij}\,q_iq_j\,dV .$$

A trial temperature is *admissible* if it is continuous, piecewise smooth and takes the prescribed values on $S_1$ and $S_0$. A trial flux is *admissible* if it is piecewise smooth and divergence-free, has a continuous normal component at internal surfaces, has none on the adiabatic surface, and carries $P$ from $S_1$ to $S_0$.

## Problem 1: conductance as an integral

Show that the actual fields satisfy $D[T]=G\,\Delta T^2$ and $R[\mathbf q]=P^2/G$.

**Solution.** Insert Fourier's law and integrate by parts:

$$D[T]=-\int q_i\partial_iT\,dV=-\oint T\,\mathbf q\cdot\mathbf n\,dS+\int T\,\partial_iq_i\,dV .$$

The volume term vanishes. The surface term vanishes on the adiabatic part and on $S_0$. On $S_1$ the integral of $\mathbf q\cdot\mathbf n$ is $-P$, so $D[T]=P\,\Delta T=G\,\Delta T^2$.

Since $r_{ij}q_j=-\partial_iT$, the integrand of $R[\mathbf q]$ is also $-q_i\partial_iT$. Hence $R[\mathbf q]=P\,\Delta T=P^2/G$.

## Problem 2: the Dirichlet principle

Show that $G\,\Delta T^2=\min D[\tilde T]$ over admissible $\tilde T$.

**Solution.** Write $\tilde T=T+\eta$, with $\eta=0$ on $S_1$ and $S_0$. Because $k$ is symmetric, the two mixed terms are equal:

$$D[\tilde T]=D[T]+2\int k_{ij}\,\partial_jT\,\partial_i\eta\,dV+D[\eta].$$

The middle term is

$$-2\int q_i\partial_i\eta\,dV=-2\oint\eta\,\mathbf q\cdot\mathbf n\,dS+2\int\eta\,\partial_iq_i\,dV=0,$$

since on each part of the surface either $\eta$ or $\mathbf q\cdot\mathbf n$ is zero. Therefore

$$D[\tilde T]=G\,\Delta T^2+D[\eta]\ \ge\ G\,\Delta T^2 .$$

Equality requires $\nabla\eta=0$, hence $\eta=0$. Every admissible temperature gives an upper bound on $G$, and the excess is quadratic in the error $\eta$.

## Problem 3: the Thomson principle

Show that $P^2/G=\min R[\tilde{\mathbf q}]$ over admissible $\tilde{\mathbf q}$.

**Solution.** Write $\tilde{\mathbf q}=\mathbf q+\mathbf p$. Then $\mathbf p$ is divergence-free, has no normal component on the adiabatic surface, and carries zero net current through each face. The mixed term is

$$2\int r_{ij}q_jp_i\,dV=-2\int p_i\partial_iT\,dV=-2\oint T\,\mathbf p\cdot\mathbf n\,dS=0,$$

because $T$ is constant on each face. Thus

$$R[\tilde{\mathbf q}]=P^2/G+R[\mathbf p]\ \ge\ P^2/G .$$

Together the two principles give

$$\boxed{\ \frac{P^2}{R[\tilde{\mathbf q}]}\ \le\ G\ \le\ \frac{D[\tilde T]}{\Delta T^2}\ }$$

The two trial fields may be chosen independently.

## Problem 4: a tilted crystal

A homogeneous block has length $L$ along $x$ and cross-section $A$. Its end faces are isothermal and its sides adiabatic. Its principal axes are rotated about $z$, so $k_{xy}\neq0$ while $k_{xz}=k_{yz}=0$. Bound $G$ with the simplest trial fields.

**Solution.** The linear temperature $\tilde T=\Delta T(1-x/L)$ gives $G\le k_{xx}A/L$. The uniform flux $\tilde{\mathbf q}=(P/A,0,0)$ is tangent to the sides and gives $G\ge A/(r_{xx}L)$. Inverting the $xy$ block,

$$k_{xx}-\frac{k_{xy}^2}{k_{yy}}\ \le\ \frac{GL}{A}\ \le\ k_{xx}.$$

For principal values $k_1,k_2$ and a tilt of $\pi/4$, the bounds are the harmonic mean $2k_1k_2/(k_1+k_2)$ and the arithmetic mean $(k_1+k_2)/2$.

## Problem 5: monotonicity

Let $k'-k$ be positive semidefinite at every point. Show that $G'\ge G$.

**Solution.** Let $T'$ be the actual temperature for $k'$. It is admissible for $k$ as well, so

$$G'\Delta T^2=D'[T']\ \ge\ D[T']\ \ge\ G\,\Delta T^2 .$$

The first inequality compares integrands; the second is the Dirichlet principle. If $k$ is known only to lie between two conductivity fields, a lower bound computed for the smaller field and an upper bound computed for the larger one enclose $G$.

## Problem 6: isothermal sheets and adiabatic tubes

(a) Show that inserting a perfectly conducting thin sheet cannot lower $G$. (b) Show that cutting the body into flux tubes by adiabatic walls running from face to face cannot raise $G$. (c) Evaluate both bounds for a prism $0<z<L$ of isotropic $k(x,y,z)$ with isothermal ends.

**Solution.** (a) On the sheet, $T$ is constant, with a value that adjusts until the net heat into the sheet is zero. In Problem 2 the variation $\eta$ is then constant on the sheet, and its extra surface term is that constant times zero. The new conductance is therefore the minimum of $D/\Delta T^2$ over the admissible temperatures that are constant on the sheet. A minimum over a smaller class is no lower.

(b) Along the walls the admissible fluxes have no normal component. In Problem 3 the extra surface terms contain $\mathbf p\cdot\mathbf n=0$, even where $T$ jumps across a wall. The new $P^2/G$ is the minimum of $R$ over a smaller class, so it is no lower, and $G$ is no higher.

(c) Sheets at every $z$ leave $\tilde T(z)$. With $K(z)=\int k\,dA$, the Cauchy–Schwarz inequality gives

$$\Delta T^2=\Big(\int\tilde T'\,dz\Big)^2\le\int K\tilde T'^2dz\int\frac{dz}{K},$$

with equality for $\tilde T'\propto1/K$. Tubes at every $(x,y)$ leave $\tilde q_z(x,y)$. With $\rho(x,y)=\int dz/k$, the same inequality gives the minimum $P^2/\int dA/\rho$. Hence

$$\int\frac{dA}{\int dz/k}\ \le\ G\ \le\ \left[\int\frac{dz}{\int k\,dA}\right]^{-1}.$$

## Problem 7: copper vias through silica, first bounds

A model cell is a cylinder of radius $R=$ 300 nm with an adiabatic mantle. A copper via of radius $c=$ 100 nm runs on its axis through a silica layer $0<z<a$, with $a=$ 1000 nm. A silica cap of thickness $b=$ 500 nm covers both. The faces $z=0$ (hot) and $z=a+b$ (cold) are isothermal.

The conductivities are assumed: $k=$ 1.4 W/(m K) for silica, and for the via any values, varying with position and direction, between $k_-=$ 300 and $k_+=$ 400 W/(m K). Bound $G$.

**Solution.** Let $A=\pi R^2$ and $f=c^2/R^2=$ 0.111. By Problem 5, use $k_+$ in upper bounds and $k_-$ in lower ones.

*Sheet.* An isothermal sheet at $z=a$ puts two layers in series:

$$G_{\rm sheet}=\frac{A}{a/K_++b/k},\qquad K_+=fk_++(1-f)k .$$

*Tubes.* Continuing the via wall as an adiabatic wall through the cap puts two columns in parallel:

$$G_{\rm tube}=A\left[\frac{f}{a/k_-+b/k}+\frac{(1-f)k}{a+b}\right].$$

The values are $G_{\rm tube}=$ 3.22 × 10⁻⁷ W/K and $G_{\rm sheet}=$ 7.46 × 10⁻⁷ W/K, a ratio of 2.32.

## Problem 8: a better lower bound

The tubes forbid heat to spread in the cap. Let it spread within a depth $d\le b$ above the via, and optimise.

**Solution.** Let the via carry the fraction $u$ of $P$. Measure flux in units of $P/A$. Below the cap the flux is axial, with the values $u/f$ in the via and $(1-u)/(1-f)$ in the silica. In the cap put $s=z-a$ and $v=u-f$. For $0<s<d$ take

$$q_z=1+\Big(1-\frac sd\Big)\times\begin{cases}v/f\\-v/(1-f)\end{cases}\qquad
q_r=\frac{v}{2d}\times\begin{cases}r/f&(r<c)\\[2pt]\dfrac{R^2-r^2}{(1-f)\,r}&(r>c)\end{cases}$$

and for $s>d$ take $q_z=1$, $q_r=0$. The divergence vanishes in each region, $q_r$ is continuous at $r=c$ and zero at $r=R$, and $q_z$ is continuous at $s=0$ and $s=d$. The flux is admissible.

Averaging $q_z^2+q_r^2$ over the cross-section and integrating over the cap gives

$$b+\frac{v^2}{f(1-f)}\left[\frac d3+\frac{c^2g}{4(1-f)\,d}\right],\qquad g=-\ln f-1+f .$$

The bracket is smallest at $d_0=c\sqrt{3g/[4(1-f)]}=$ 105 nm, which is below $b$ as required. Its value there is $\lambda=2d_0/3$. Define

$$\alpha=\frac{a}{fk_-},\qquad \beta=\frac{a}{(1-f)k},\qquad \delta=\frac{\lambda}{kf(1-f)} .$$

The Thomson principle then reads

$$\frac AG\le\frac bk+\alpha u^2+\beta(1-u)^2+\delta(u-f)^2 .$$

The right side is smallest at $u=(\beta+\delta f)/(\alpha+\beta+\delta)=$ 0.642, so that

$$\frac{A}{G}\ \le\ \frac{A}{G_{\rm low}}=\frac bk+\frac{\alpha\beta+\alpha\delta f^2+\beta\delta(1-f)^2}{\alpha+\beta+\delta}.$$

Replacing $\lambda$ by $b$ returns the tube bound. The right side of the inequality does not decrease with $\lambda$ at any $u$, and $\lambda<b$, so the new bound is at least as good. Its value is $G_{\rm low}=$ 4.60 × 10⁻⁷ W/K.

## Problem 9: a better upper bound and the final interval

The sheet forces the silica at $z=a$ to the temperature of the via top. Let the silica be colder away from the via, and state the final interval for $G$.

**Solution.** Let $t(z)$ be piecewise linear with $t(0)=1$, $t(a)=x$, $t(a+b)=0$. Take

$$\frac{\tilde T}{\Delta T}=t(z)-\tau\,\varphi(r)\,\chi(z),\qquad \chi=\max\!\Big(0,\,1-\frac{|z-a|}{\ell}\Big),$$

with $\varphi=0$ for $r\le c$ and $\varphi=\ln(r/c)$ for $r>c$. This is admissible if $\ell\le a$ and $\ell\le b$. The correction lives in silica alone. With $w=R/c$, its cross-section integrals are

$$I_1=\int\varphi\,dA=2\pi c^2\Big[\tfrac{w^2}{2}\ln w-\tfrac{w^2-1}{4}\Big],$$

$$I_2=\int\varphi^2dA=2\pi c^2\Big[\tfrac{w^2}{2}\big(\ln^2w-\ln w+\tfrac12\big)-\tfrac14\Big],\qquad I_3=\int\varphi'^2dA=2\pi\ln w .$$

Since $\int\chi'^2dz=2/\ell$ and $\int\chi^2dz=2\ell/3$,

$$\frac{D}{\Delta T^2}=\frac{AK_+}{a}(1-x)^2+\frac{Ak}{b}x^2-2\tau kI_1J+k\tau^2\Big(\frac{2I_2}{\ell}+\frac{2\ell I_3}{3}\Big),\qquad J=\frac xb-\frac{1-x}{a}.$$

The last bracket is smallest at $\ell_0=\sqrt{3I_2/I_3}=$ 261 nm, which is below both $a$ and $b$. Its value there is $4\sqrt{I_2I_3/3}$. Minimising over $\tau$ next,

$$G\le F(x)=p(1-x)^2+\kappa x^2-k\Gamma\Big(\epsilon x-\frac1a\Big)^2,\qquad \Gamma=\frac{I_1^2}{4\sqrt{I_2I_3/3}},$$

with $p=AK_+/a$, $\kappa=Ak/b$ and $\epsilon=1/a+1/b$. Setting $F'(x)=0$ gives

$$x=\frac{p-k\Gamma\epsilon/a}{p+\kappa-k\Gamma\epsilon^2}=\text{ }$$ 0.950

and $G_{\rm up}=F(x)$. Without the $\Gamma$ term the minimum of $F$ is $G_{\rm sheet}$.

| Bound | Trial field | Value in W/K |
|---|---|---|
| lower | adiabatic tubes | 3.22 × 10⁻⁷ |
| lower | spreading flux | 4.60 × 10⁻⁷ |
| upper | colder silica around the via top | 6.78 × 10⁻⁷ |
| upper | isothermal sheet | 7.46 × 10⁻⁷ |

The ratio of upper to lower bound falls from 2.32 to 1.48. The midpoint of the sharper interval, 5.69 × 10⁻⁷ W/K, differs from $G$ by less than 1/5 of the midpoint. This holds for the model cell with every via conductivity in the assumed range.